# Step dipoles on vicinal Pt and Au: which way does the work function move?

**Conventions.** The axis $z$ points outward along the normal of the macroscopic surface, with metal below and vacuum above. The elementary charge is $e>0$, so an electron at potential $\phi$ has energy $-e\phi$. A dipole has outward normal component $p$, and $p>0$ means that its positive end faces the vacuum. The work function $W$ is the electron energy outside the surface minus the Fermi level. I take $\phi$ from the surface charge alone, without the image of the escaping electron.

**Model.** Straight steps of height $h$ separate (111) terraces, and the macroscopic surface is tilted by $\theta$. Counted along the terrace plane, the step density is $\tan\theta/h$. The same steps are spread over a length greater by $1/\cos\theta$ on the macroscopic surface, so their density there is $\sin\theta/h$ and their spacing is $L=h/\sin\theta$. With one dipole per length $b$ of step edge,

$$N=\frac{\tan\theta}{h}\,\frac{\cos\theta}{b}=\frac{\sin\theta}{hb}=\frac{1}{Lb}.$$

Here $p$ is the excess moment per edge site: with $p=0$ the surface has the work function of the flat (111) face. The excess charge is neutral as a whole and confined to a thin layer. The Fermi level keeps its distance from the potential deep in the metal.

For both metals I use an assumed step height of 0.23 nm and an assumed edge-site spacing of 0.28 nm. The assumed moments are 0.6 D for Pt and 0.3 D for Au, positive end outward. The tilt is 5°. This gives $L=$ 2.64 nm and $N=$ 1.35 × 10¹⁴ cm⁻². The flat-face work functions are compiled values: 5.91 eV for Pt(111) (Tran 2019) and 5.33 eV for Au(111) (Patra 2017).

## First attempt: WRONG, the sign of the result is reversed

I replace the dipoles by two charged sheets, $-\sigma$ at $z=0$ and $+\sigma$ at $z=d$, with $\sigma d=Np$.

1. The moment points from the negative to the positive sheet, which is outward.
2. The field between the sheets points along the moment, so $E_z=+\sigma/\varepsilon_0$.
3. The potential therefore changes on the way out by
$$\phi_{\rm out}-\phi_{\rm in}=-\int_0^d E_z\,dz=-\frac{\sigma d}{\varepsilon_0}=-\frac{Np}{\varepsilon_0}.$$
4. Multiplying by $-e$ gives
$$\Delta W=+\frac{eNp}{\varepsilon_0}\qquad\textbf{(wrong)}.$$

For the Pt model this would raise the work function from 5.91 eV to 6.216 eV, and for the Au model from 5.33 eV to 5.483 eV. Both of these raised values are wrong.

## The symptom

The answer says that an electron gains energy in going from the negative sheet to the positive one. I test this with Coulomb's law, without choosing a field direction beforehand.

I cut a circular patch of radius $\rho$ out of both sheets. A disc of charge density $\sigma$ has, on its axis at distance $s$, the potential

$$\frac{1}{4\pi\varepsilon_0}\int_0^\rho\frac{2\pi r\,\sigma\,dr}{\sqrt{r^2+s^2}}=\frac{\sigma}{2\varepsilon_0}\left(\sqrt{\rho^2+s^2}-s\right).$$

At the centre of the outer disc I add its own potential ($s=0$) and that of the negative disc ($s=d$):

$$\phi_{\rm outer}=\frac{\sigma}{2\varepsilon_0}\left(\rho-\sqrt{\rho^2+d^2}+d\right).$$

At the centre of the inner disc the two charges exchange roles, so $\phi_{\rm inner}=-\phi_{\rm outer}$. The electron energy changes on the way out by

$$-e(\phi_{\rm outer}-\phi_{\rm inner})=-\frac{e\sigma}{\varepsilon_0}\left(d+\rho-\sqrt{\rho^2+d^2}\right).$$

The bracket is positive, because $\rho+d$ exceeds $\sqrt{\rho^2+d^2}$. The electron therefore loses energy on the way out, for any patch radius. As $\rho\to\infty$ the bracket tends to $d$, and the change becomes $-e\sigma d/\varepsilon_0=-eNp/\varepsilon_0$. My first answer has this magnitude and the opposite sign.

## The faulty line

Line 2 is at fault. The moment points from minus to plus, but the field between the sheets runs from plus to minus. Gauss's law at the inner sheet shows it. The field below that sheet is zero, and crossing a sheet of density $-\sigma$ changes $E_z$ by $-\sigma/\varepsilon_0$. Hence

$$E_z=-\frac{\sigma}{\varepsilon_0}\qquad(0<z<d).$$

At the outer sheet the field changes by $+\sigma/\varepsilon_0$ and returns to zero. Lines 1, 3 and 4 use correct operations. With the mended field, line 3 gives $+Np/\varepsilon_0$ and line 4 gives a lowered work function.

## Mended derivation

**The mean step.** I now drop the two sheets and let the excess charge have any profile across the layer. Let $\rho_q(z)$ be its density averaged parallel to the surface, and $\phi(z)$ the averaged potential it makes. Poisson's equation reads $\phi''=-\rho_q/\varepsilon_0$. The layer is neutral and the field deep in the metal is zero, so $\phi'$ vanishes on both sides of the layer. Integration by parts then gives

$$\phi_{\rm out}-\phi_{\rm in}=\int\phi'\,dz=\big[z\phi'\big]-\int z\,\phi''\,dz=\frac{1}{\varepsilon_0}\int z\,\rho_q\,dz=\frac{Np}{\varepsilon_0}.$$

The last integral is the dipole moment per area. Since the Fermi level follows the inner potential,

$$\boxed{\;\Delta W=-e(\phi_{\rm out}-\phi_{\rm in})=-\frac{eNp}{\varepsilon_0}\;}$$

A positive end outward lowers $W$, and a negative end outward raises it. For a moment of one debye and a density of 10¹⁴ cm⁻², the magnitude is 0.377 eV. For the steps,

$$\Delta W=-\frac{e\,p\,\sin\theta}{\varepsilon_0\,h\,b}.$$

**How far out the step is complete.** The averaged potential says nothing yet about the variation from step to step. To find it, I treat the metal as a conductor with a plane surface at $z=0$ and smear the edge dipoles uniformly along each step. A line of charge $\lambda$ per length at height $d$ induces the charge $-\lambda$ per length on the surface, so the true moment per length is $\lambda d=p/b$. Seen from the vacuum, the induced charge acts like an image line at $-d$. For $d\to0$ at fixed $\lambda d$, the outside potential is that of a line dipole of strength $2p/b$:

$$\phi_1(x,z)=\frac{p}{\pi\varepsilon_0 b}\,\frac{z}{x^2+z^2}.$$

The factor 2 belongs to the image construction; the moment in the boxed formula remains $p$.

I sum over steps at $x=nL$. Poisson summation, with $\int_{-\infty}^{\infty} z\cos(kx)/(x^2+z^2)\,dx=\pi e^{-|k|z}$, gives

$$\phi(x,z)=\frac{Np}{\varepsilon_0}\left[1+2\sum_{m=1}^{\infty}e^{-2\pi mz/L}\cos\frac{2\pi mx}{L}\right]=\frac{Np}{\varepsilon_0}\,\frac{\sinh(2\pi z/L)}{\cosh(2\pi z/L)-\cos(2\pi x/L)}.$$

Between the steps this vanishes as $z\to0$, as it must on the conductor. Far outside it tends to $Np/\varepsilon_0$, the mean step found above. Since no cosine exceeds 1 in magnitude, the relative deviation from the full step is at most

$$2\sum_{m=1}^{\infty}e^{-2\pi mz/L}=\frac{2}{e^{2\pi z/L}-1},$$

and this value is reached directly above a step. At $z=L$ it is 0.374 percent. To bring the deviation in the Pt model down to 1 meV, I solve for the height:

$$z=\frac{L}{2\pi}\ln\left(1+\frac{2|\Delta W|}{\delta}\right),$$

where $\delta$ is the allowed energy deviation. The result is 2.70 nm.

The same decay holds for a lattice of separate dipoles. In the charge-free region, a component of the potential with lateral wavevector $G$ obeys $\phi_G''=G^2\phi_G$, and the solution that stays finite outside is $e^{-Gz}$. For a square lattice of spacing $a$ the smallest nonzero $G$ is $2\pi/a$, so the step is complete up to terms of order $e^{-2\pi z/a}$. For edge sites on a rectangular mesh $L\times b$ with $b<L$, as here, the smallest is $2\pi/L$.

## Size of the error

The slip replaces $-eNp/\varepsilon_0$ by $+eNp/\varepsilon_0$. The error in $W$ is thus twice the true shift:

$$W_{\rm wrong}-W_{\rm right}=\frac{2eNp}{\varepsilon_0}.$$

With the inputs stated at the start, all energies are in eV:

| Model surface | Correct $\Delta W$ | Correct $W$ | Wrong $W$ | Error |
|---|---:|---:|---:|---:|
| vicinal Pt | -0.306 | 5.604 | 6.216 | 0.612 |
| vicinal Au | -0.153 | 5.177 | 5.483 | 0.306 |

These shifts rest on the assumed moments and step geometry, so they are results of the model.

The error survives in the difference between the two metals, because their assumed moments differ. The flat faces differ in work function by 0.580 eV. At the chosen tilt the correct difference is 0.427 eV, while the wrong sign gives 0.733 eV. The steps narrow the difference in this model, and the slip makes them widen it.

The slip also reverses a dipole inferred from data. Take a made-up reading in which stepping lowers $W$ by 0.2 eV at the same $N$. Solving the boxed formula for the moment gives

$$p=-\frac{\varepsilon_0\,\Delta W}{eN},$$

which is +0.392 D, positive end outward. The wrong formula returns the same magnitude with a minus sign and turns the inferred dipole upside down.